# Slowest Heat-Diffusion Time Between Fixed-Temperature Ends One Micrometre Apart

## Problem

In a nonequilibrium molecular dynamics run, a crystal is held between two thermostatted ends, one hot and one cold, and the heat flow between them is measured. The measurement must wait until the temperature profile has become steady. Take ends a distance $L=1000$ nm apart, held at 210 K and 190 K, and a thermal diffusivity $D=88$ mm²/s.

(a) Find the slowest relaxation time $\tau$ of the profile, and show that no deviation decays more slowly.

(b) How long must one wait until the largest deviation is 1% of the temperature difference between the ends, if the crystal starts at the cold temperature? If it starts at the mean temperature?

(c) The heat is carried by phonons with a speed of roughly 3000 m/s. How much does their finite free path change $\tau$?

(d) How far do other simplifications move the answer?

For (a) and (b), assume one-dimensional heat flow, Fourier's law, constant material properties, and ends that hold the adjacent crystal at their own temperatures. The temperature $T$ is the mean over thermal noise. No physical constant enters the diffusion algebra, so it reads the same in atomic units.

## Solution

### (a) The slowest time

Let $C$ be the heat capacity per volume and $\kappa$ the conductivity. Energy balance is $C\,\partial_t T=-\partial_x q$, and Fourier's law is $q=-\kappa\,\partial_x T$. Together they give

$$\partial_t T=D\,\partial_x^2T,\qquad D=\kappa/C .$$

Put the hot end at $x=0$ and the cold end at $x=L$, and let $\Delta T=T_h-T_c$. The steady profile is the straight line $T_s=T_h-\Delta T\,x/L$. Its second derivative vanishes, so the deviation $u=T-T_s$ obeys

$$\partial_t u=D\,\partial_x^2u,\qquad u(0,t)=u(L,t)=0 .$$

The end temperatures have dropped out. Try $u=X(x)\,e^{-\gamma t}$. Then $X''=-(\gamma/D)X$, and the condition at $x=0$ selects $X=\sin(kx)$ with $\gamma=Dk^2$. The condition at $x=L$ requires $kL=n\pi$, with $n=1,2,3,\dots$. Hence

$$\gamma_n=\frac{n^2}{\tau},\qquad \boxed{\tau=\frac{L^2}{\pi^2D}} .$$

To show that no other deviation is slower, set $k=\pi/L$ and expand a square:

$$\int_0^L\!\left(u'-k\cot(kx)\,u\right)^2dx=\int_0^L\!\left[u'^2-k\cot(kx)\,(u^2)'+k^2\cot^2(kx)\,u^2\right]dx .$$

Integrate the middle term by parts. The boundary term vanishes because $u^2$ goes to zero quadratically at each end, while the cotangent grows only as the inverse distance. Since $(\cot kx)'=-k/\sin^2(kx)$, the middle term becomes $-k^2\int u^2/\sin^2(kx)\,dx$. With $\cot^2-1/\sin^2=-1$,

$$0\le\int_0^L\!\left(u'-k\cot(kx)\,u\right)^2dx=\int_0^L u'^2dx-k^2\int_0^L u^2dx .$$

For the trial shape $u=x(1-x)(1+2x)$ with $L=1$, the left side is 0.1704 and the right side is $1.5333-\pi^2(0.1381)$, which agrees within rounding.

Now multiply the diffusion equation by $2u$ and integrate over the slab, again by parts:

$$\frac{d}{dt}\int_0^L u^2dx=-2D\int_0^L u'^2dx\le-\frac{2}{\tau}\int_0^L u^2dx .$$

The integral of $u^2$ therefore falls at least as fast as $e^{-2t/\tau}$, and the root-mean-square deviation at least as fast as $e^{-t/\tau}$. The shape $\sin(\pi x/L)$ attains this bound.

For the numbers, $D=88\,000$ nm²/ns, so

$$\frac{L^2}{D}=\frac{10^6}{88\,000}\ \text{ns}=11.36\ \text{ns},\qquad \tau=\frac{11.36\ \text{ns}}{\pi^2}=1.15\ \text{ns}.$$

This is about 1.2 ns, or $4.76\times10^7$ atomic units of time. Diagonalizing the finite-difference form of the diffusion operator gives the same 1.15 ns.

The condition at both ends matters. If the end at $x=L$ were insulated, the condition there would be $u'=0$. The slowest shape would be $\sin(\pi x/2L)$, with half the wave number and four times the relaxation time, 4.61 ns.

### (b) Waiting for the steady profile

Write $s=x/L$ and expand the initial deviation as $\sum_n b_n\sin(n\pi s)$. Multiplying by $\sin(n\pi s)$ and integrating gives $b_n=2\int_0^1u(s,0)\sin(n\pi s)\,ds$.

**Cold start.** Here $u(s,0)=T_c-T_s=-\Delta T(1-s)$. Integration by parts gives

$$\int_0^1(1-s)\sin(n\pi s)\,ds=\left[-\frac{(1-s)\cos(n\pi s)}{n\pi}\right]_0^1-\frac1{n\pi}\int_0^1\cos(n\pi s)\,ds=\frac1{n\pi},$$

because the last integral is zero. Thus $b_n=-2\Delta T/(n\pi)$. At late times the first mode dominates, and the largest deviation is $(2\Delta T/\pi)e^{-t/\tau}$. Setting it equal to $0.01\,\Delta T$ gives

$$t_{\rm cold}=\tau\ln\frac{200}{\pi}=4.78\ \text{ns}.$$

**Mean start.** Here $u(s,0)=-\Delta T(\tfrac12-s)$, and the same integration gives

$$\int_0^1(\tfrac12-s)\sin(n\pi s)\,ds=\frac{1+(-1)^n}{2n\pi}.$$

The odd modes are absent. The slowest mode present is $n=2$, with amplitude $\Delta T/\pi$ and decay time $\tau/4=0.288$ ns, so

$$t_{\rm mean}=\frac{\tau}{4}\ln\frac{100}{\pi}=1.00\ \text{ns}.$$

Evolving the two full initial profiles numerically to these times leaves 1.000% of $\Delta T$ in each case, so dropping the higher modes was justified.

With a time step of 1 fs, the cold start costs about 4.8 million steps and the mean start about 1.0 million. The saving depends on symmetry. A uniform error $\delta$ in the starting temperature restores the slowest mode with amplitude $2\delta\int_0^1\sin(\pi s)\,ds=4\delta/\pi$.

### (c) Phonons with a finite free path

Use a gray model, in which all phonons have the same speed $v$ and free path $\Lambda$. Let $e=Cu$ be the deviation in energy density, and let $\mu$ be the cosine of the angle between a phonon's direction and the $x$ axis. For slow changes in space and time, phonons arriving at $x$ carry the energy density of the place where they last scattered, so their distribution is

$$f(\mu)=e-\Lambda\mu\,e' .$$

The net energy flux is the average of $v\mu f$ over directions:

$$J=\frac12\int_{-1}^{1}v\mu f\,d\mu=-\frac{v\Lambda}{3}\,e' .$$

Hence $D=v\Lambda/3$. Since 1 m/s equals 1 nm/ns, $\Lambda=3(88\,000)/3000=88$ nm. This is 8.8% of $L$, so the ends cannot be treated as perfect contacts without checking.

Suppose that each end absorbs every arriving phonon and emits at its own fixed temperature. Then no deviation enters the crystal from the end. At $x=0$ the entering flux is

$$\frac12\int_0^1v\mu f\,d\mu=\frac{ve}{4}-\frac{v\Lambda e'}{6}=0
\quad\Rightarrow\quad u=\ell u',\qquad \ell=\frac{2\Lambda}{3}=58.7\ \text{nm}.$$

At $x=L$ the condition is $u=-\ell u'$. This slip condition is approximate, because close to an end $f$ is not linear in $\mu$.

The slowest shape is symmetric, $u=\cos[k(x-L/2)]$. At $x=0$, $u=\cos(kL/2)$ and $u'=k\sin(kL/2)$, so

$$k\tan\frac{kL}{2}=\frac1\ell .$$

Equivalently, $kL/2=\pi/2-\arctan(k\ell)$. For $k\ell\ll1$ the arctangent is close to $k\ell$, which gives $k\simeq\pi/(L+2\ell)$. The slab relaxes as if it were longer by one slip length at each end. Solving the full condition gives $1/(Dk^2)=1.43$ ns.

The gray transport equation, $\partial_tf+v\mu\,\partial_xf=-(f-e)v/\Lambda$, can also be solved numerically with absorbing ends and without assuming $f$ linear in $\mu$. Its slowest time is 1.45 ns, which is 26% above the Fourier value; the slip condition gives 25%. At $\Lambda/L=0.02$ both increases are between 5% and 6%, so the correction shrinks as the slab becomes long compared with the free path.

An end that reflects a fraction $r$ of the arriving deviation flux has a larger slip length. The balance becomes

$$\frac{ve}{4}-\frac{v\Lambda e'}{6}=r\left(\frac{ve}{4}+\frac{v\Lambda e'}{6}\right)
\quad\Rightarrow\quad \ell=\frac{2\Lambda}{3}\,\frac{1+r}{1-r}.$$

For $r=\tfrac12$ the slip length triples, and the approximate slip condition gives a slowest time of 2.05 ns. The gray transport equation gives slightly more, 2.07 ns for diffuse and 2.08 ns for specular reflection. A thermostat that couples poorly to the crystal can thus matter more than the diffusive estimate suggests.

### (d) Other simplifications

**Diffusivity varying along the slab.** Let $\kappa\propto T^{-1.5}$, a rough law, with $C$ constant and $D=88$ mm²/s at the mean temperature $T_0=200$ K. Define $\theta$ by $d\theta/dT=\kappa(T)/\kappa(T_0)$. Then $\kappa\,\partial_xT=\kappa(T_0)\,\partial_x\theta$, and energy balance becomes $\partial_t\theta=D(T)\,\partial_x^2\theta$. In the steady state $\partial_x^2\theta_s=0$. A small deviation $\eta=\theta-\theta_s$ therefore obeys, to first order,

$$\partial_t\eta=D(T_s(x))\,\partial_x^2\eta .$$

The numerical slowest time is 1.149 ns, only 0.2% below the constant-$D$ value. Integrating the full nonlinear heat equation gives a late decay rate of $9.89\,D/L^2$, the same to these digits as the linear equation and slightly above the constant-$D$ value $\pi^2=9.87$.

The wait from the mean start is more sensitive than $\tau$. The steady profile is now slightly curved and lies about 0.4 K below the straight line at the middle, so a uniform start at 200 K contains a little of the slowest mode. Integrating the nonlinear equation from that start gives a wait of 1.17 ns instead of 1.00 ns.

**Temperature of use.** The same law applied at a mean of 300 K, with $C$ still held constant, gives $D=88\,(200/300)^{1.5}=47.9$ mm²/s and $\tau=2.1$ ns. In a quantum crystal $C$ also rises with temperature; the Debye model described below would lengthen this to about 2.3 ns. The small effect of a 20 K difference on $\tau$ does not excuse using a diffusivity from the wrong mean temperature.

**Classical heat capacity.** Classical molecular dynamics gives a harmonic crystal $3k_B$ per atom. In the Debye model, the mode density grows as frequency squared up to a cutoff, which reduces the quantum heat capacity to the fraction

$$\frac{3}{y_D^3}\int_0^{y_D}\frac{y^4e^y}{(e^y-1)^2}\,dy,\qquad y_D=\frac{\Theta_D}{T}.$$

For a rough Debye temperature $\Theta_D=400$ K and $T=200$ K, the fraction is 0.825. If 88 mm²/s refers to the quantum crystal and the conductivity is held fixed, the classical crystal has the longer time $1.15/0.825=1.39$ ns. A diffusivity obtained from the classical simulation itself needs no such correction.

### A few cases

Each row states what differs from the first, with $L=1000$ nm throughout.

| Case | Slowest time (ns) |
|---|---:|
| Fourier's law, both ends fixed | 1.15 |
| One end insulated | 4.61 |
| Absorbing ends, gray transport | 1.45 |
| Half-reflecting ends, slip condition | 2.05 |
| $D$ varying between 210 K and 190 K | 1.15 |
| Mean temperature 300 K, constant $C$ | 2.1 |
| Classical heat capacity, same $\kappa$ | 1.39 |

### Comparison with a real crystal

The chosen diffusivity lies in the regime of InP near 200 K. A rough conductivity of 120 W/(m K), a cubic cell edge of 0.59 nm containing eight atoms, and the Debye heat capacity above give $C=1.33$ MJ/(m³ K) and $D\approx90$ mm²/s. Real InP can depart from the model at the ends and in its phonons, whose free paths are spread over a wide range instead of sharing one value. The gray model puts the end correction at about 26% for absorbing ends and the rough speed of 3000 m/s, but at fixed $D$ the figure runs from 17% at 4500 m/s to 54% at 1500 m/s; it does not determine the effect of the spread. The figure of 1.2 ns is therefore the diffusive estimate, not a prediction for real InP, and a simulation should be allowed a longer settling time. In the steady state the heat flows at the two ends must agree on average, but their agreement alone does not prove steadiness. From the mean start with constant $D$, symmetry makes the two flows equal at all times, even while both are still falling toward their final value. One should therefore also check that each flow, and the temperature profile itself, has stopped drifting.

The numerical output lists the main values used here.

## Numbers as computed

```
INPUTS (material values rough)
distance between ends: 1000 nm
diffusivity: 88 mm^2/s
hot end, cold end: 210 K, 190 K
phonon speed: 3000 m/s
thermal conductivity: 120 W/(m K)
Debye temperature: 400 K
cubic cell edge: 0.59 nm
conductivity exponent: -1.5
time step: 1 fs
MAIN RESULT
diffusivity: 88000 nm^2/ns
L^2/D: 11.364 ns
slowest time, formula: 1.1514 ns
slowest time, matrix: 1.1514 ns
slowest time: 4.760e+07 atomic units
second mode, matrix: 0.2879 ns
one end insulated, matrix: 4.606 ns
SQUARE IDENTITY, trial x(1-x)(1+2x), L = 1
integral of square: 0.170388
integral of u'^2: 1.533333
integral of u^2: 0.138095
SETTLING TO 1 percent OF END DIFFERENCE
start at cold temperature: 4.782 ns
start at mean temperature: 0.996 ns
deviation left, cold start: 1.000 percent
deviation left, mean start: 1.000 percent
steps in one slowest time: 1.151e+06
steps to settle, cold start: 4.782e+06
steps to settle, mean start: 9.961e+05
NEGLECTED EFFECTS
gray free path: 88.0 nm
free path / length: 0.088
phonon lifetime: 29.3 ps
lifetime / slowest time: 0.0255
slip length: 58.7 nm
slowest time with slip: 1.435 ns
slowest time, gray transport: 1.451 ns
gray transport / Fourier: 1.260
slip / Fourier: 1.246
ratios at free path/length 0.02, gray: 1.0549
ratios at free path/length 0.02, slip: 1.0540
slip length tripled: 2.048 ns
D varying along slab: 1.1491 ns
decay rate, nonlinear run: 9.8871 D/L^2
decay rate, variable-D matrix: 9.8889 D/L^2
diffusivity scaled to 300 K: 47.9 mm^2/s
slowest time at 300 K: 2.115 ns
Debye / classical heat capacity: 0.8254
heat capacity: 1.332 MJ/(m^3 K)
diffusivity from rough inputs: 90.1 mm^2/s
slowest time, classical capacity: 1.395 ns
```
